# Why an isolated GaAs donor needs a supercell of millions of atoms: a program that tests the result

```python
# Result under test: a donor in a crystal with band mass m (electron masses) and
# dielectric constant eps has binding m/eps^2 Ry and Bohr radius eps/m bohr.
# In a cubic array of supercells of side L (in donor Bohr radii) the donor band
# has width about 12 L exp(-L) donor rydbergs, so an isolated GaAs donor needs
# a supercell of millions of atoms.
# Rydberg atomic units: kinetic energy -laplacian, Coulomb attraction -2/r.
# The GaAs inputs are rounded measured values.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

mass = 0.067
eps = 12.9
lattice = 10.68          # cubic lattice constant, bohr
atoms_per_cube = 8

ry_mev = 1000 * const.value("Rydberg constant times hc in eV")
bohr_nm = 1e9 * const.value("Bohr radius")

binding = mass / eps**2
radius = eps / mass


def lowest_tridiagonal(potential, step, inverse_mass):
    """Lowest level of -inverse_mass d2/dx2 + potential, zero at both ends."""
    diagonal = 2 * inverse_mass / step**2 + potential
    off = np.full(len(potential) - 1, -inverse_mass / step**2)
    values, vectors = eigh_tridiagonal(diagonal, off, select="i",
                                       select_range=(0, 0))
    return values[0], vectors[:, 0]


# --- Envelope equation: full one-dimensional crystal against band mass ---
per_cell = 20
step = 1.0 / per_cell
cell_x = np.arange(per_cell) * step


def bloch_energy(k):
    h = np.diag(2 / step**2 + 30 * np.cos(2 * np.pi * cell_x)).astype(complex)
    for i in range(per_cell):
        j = (i + 1) % per_cell
        phase = np.exp(1j * k) if j == 0 else 1.0
        h[i, j] -= phase / step**2
        h[j, i] -= np.conj(phase) / step**2
    return np.linalg.eigvalsh(h)[0]


band_bottom = bloch_energy(0.0)
k_small = 0.03
mass_1d = k_small**2 / (bloch_energy(k_small) - band_bottom)
x = np.arange(1, 200 * per_cell) * step
well = -0.05 / np.sqrt(1 + ((x - 100) / 10)**2)
full_level, _ = lowest_tridiagonal(30 * np.cos(2 * np.pi * x) + well, step, 1.0)
full_binding = band_bottom - full_level
envelope_binding = -lowest_tridiagonal(well, step, 1 / mass_1d)[0]
free_binding = -lowest_tridiagonal(well, step, 1.0)[0]
assert abs(envelope_binding / full_binding - 1) < 0.02
assert abs(envelope_binding - full_binding) < abs(free_binding - full_binding)

# --- Donor binding and radius from radial diagonalization ---
dr = 1.0
r_grid = np.arange(1, 4000) * dr
radial_level, radial_u = lowest_tridiagonal(-2 / (eps * r_grid), dr, 1 / mass)
radial_peak = r_grid[np.argmax(radial_u**2)]
assert abs(-radial_level / binding - 1) < 1e-3
assert abs(radial_peak - radius) < 2 * dr

# --- Smallness of the envelope wave number and of the central cell ---
wave_ratio = (1 / radius) / (2 * np.pi / lattice)
cell_volume = lattice**3 / 4
cell_probability = cell_volume / (np.pi * radius**3)
sphere = (3 * cell_volume / (4 * np.pi))**(1 / 3) / radius
exact_probability = quad(lambda s: 4 * s**2 * np.exp(-2 * s), 0, sphere)[0]
# The density falls slightly inside the cell, hence a tolerance of 10 percent.
assert abs(cell_probability / exact_probability - 1) < 0.10
assert wave_ratio < 0.05


# --- Band edges of the donor array, lengths in radius, energies in binding ---
def cube_level(side, zero_on_walls, degree=12):
    """Variational ground level of -laplacian - 2/r in a cube.
    Free trial functions give zero normal slope on the walls by themselves.
    Cubic symmetry reduces the integrals to the pyramid y, z < x."""
    half = side / 2
    t, wt = np.polynomial.legendre.leggauss(48)
    v, wv = np.polynomial.legendre.leggauss(20)
    t, wt, v, wv = (t + 1) / 2, wt / 2, (v + 1) / 2, wv / 2
    px, pv, pw = [g.ravel() for g in np.meshgrid(half * t, v, v, indexing="ij")]
    weight = half * np.einsum("i,j,k->ijk", wt, wv, wv).ravel() * px**2
    xyz = np.array([px, px * pv, px * pw])
    r = np.sqrt((xyz**2).sum(axis=0))
    quartic = (xyz**4).sum(axis=0)
    sextic = (xyz**2).prod(axis=0)
    common = np.exp(-r)
    common_slope = -xyz / r
    if zero_on_walls:
        common = common * (1 - (xyz / half)**2).prod(axis=0)
        common_slope = common_slope - 2 * xyz / (half**2 - xyz**2)
    functions, slopes = [], []
    for k in range(degree // 6 + 1):
        for j in range((degree - 6 * k) // 4 + 1):
            for i in range(degree - 6 * k - 4 * j + 1):
                f = (common * (r / half)**i * (quartic / half**4)**j
                     * (sextic / half**6)**k)
                log_slope = (common_slope + i * xyz / r**2
                             + 4 * j * xyz**3 / quartic + 2 * k / xyz)
                norm = np.sqrt(np.sum(weight * f**2))
                functions.append(f / norm)
                slopes.append(f * log_slope / norm)
    f = np.array(functions)
    g = np.array(slopes)
    overlap = (f * weight) @ f.T
    energy = (f * (-2 * weight / r)) @ f.T
    for axis in range(3):
        energy += (g[:, axis] * weight) @ g[:, axis].T
    s, u = eigh(overlap)
    keep = s > 1e-11
    transform = u[:, keep] / np.sqrt(s[keep])
    reduced = transform.T @ energy @ transform
    return eigh((reduced + reduced.T) / 2, eigvals_only=True)[0]


def band_width(side, degree=12):
    return cube_level(side, True, degree) - cube_level(side, False, degree)


def width_estimate(side):
    return 12 * side * np.exp(-side)


sides = [4.0, 6.0, 8.0, 10.0]
widths = [band_width(s) for s in sides]
for s, w in zip(sides, widths):
    assert abs(band_width(s, 10) / w - 1) < 0.02
    # The estimate drops corrections of relative order 1/L.
    assert 0.7 < w / width_estimate(s) < 1.4

# Surface integral of 2 F |dF/dn| over six planes, by Cartesian quadrature
test_side = 6.0
nodes, node_weights = np.polynomial.legendre.leggauss(100)
nodes, node_weights = 6 * (nodes + 1), 6 * node_weights
yy, zz = np.meshgrid(nodes, nodes)
dist = np.sqrt((test_side / 2)**2 + yy**2 + zz**2)
integrand = 2 * (test_side / 2) / dist * np.exp(-2 * dist) / np.pi
surface_shift = 6 * 4 * node_weights @ integrand @ node_weights
assert abs(surface_shift / (width_estimate(test_side) / 2) - 1) < 1e-4


# --- Wall conditions and level order from a periodic grid with Bloch signs ---
def grid_level(side, signs, n=24):
    h = side / n
    points = (np.arange(n) + 0.5) * h - side / 2
    gx, gy, gz = np.meshgrid(points, points, points, indexing="ij")
    one = identity(n, format="csr")
    kinetic = []
    for sign in signs:
        d = diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                  [-1, 0, 1]).tolil()
        d[0, n - 1] = -sign
        d[n - 1, 0] = -sign
        kinetic.append(d.tocsr() / h**2)
    a, b, c = kinetic
    ham = (kron(kron(a, one), one) + kron(kron(one, b), one)
           + kron(kron(one, one), c)
           + diags((-2 / np.sqrt(gx**2 + gy**2 + gz**2)).ravel()))
    start = np.exp(-np.sqrt(gx**2 + gy**2 + gz**2)).ravel()
    return eigsh(ham.tocsr(), k=1, which="SA", ncv=40, tol=1e-7, v0=start,
                 return_eigenvectors=False)[0]


grid_levels = [grid_level(4.0, signs) for signs in
               [(1, 1, 1), (-1, 1, 1), (-1, -1, 1), (-1, -1, -1)]]
gamma_level = cube_level(4.0, False)
corner_level = cube_level(4.0, True)
assert np.all(np.diff(grid_levels) > 0)
# The grid spacing of 1/6 leaves an error of a few hundredths at the cusp.
assert abs(grid_levels[0] - gamma_level) < 0.05
assert abs(grid_levels[3] - corner_level) < 0.05


# --- Supercell size for two demands on the band width ---
def atom_count(side):
    return atoms_per_cube * (side * radius / lattice)**3


results = []
for target, low, high in [(1.0, 2.5, 5.0), (0.1, 5.0, 10.0)]:
    numerical = brentq(lambda s: band_width(s) - target, low, high, xtol=1e-4)
    estimated = brentq(lambda s: width_estimate(s) - target, low, high)
    results.append((target, estimated, numerical))
    assert abs(estimated / numerical - 1) < 0.15
assert 1e6 < atom_count(results[0][2]) < 1e7
assert 5e6 < atom_count(results[1][2]) < 4e7
small_side = (1000 / atoms_per_cube)**(1 / 3) * lattice / radius
assert small_side < 1

print(f"band mass (input): {mass:.3f} electron masses")
print(f"static dielectric constant (input): {eps:.1f}")
print(f"cubic lattice constant (input): {lattice:.2f} bohr")
print(f"donor binding Ry*: {binding:.4e} Ry = {binding * ry_mev:.2f} meV")
print(f"donor Bohr radius a*: {radius:.1f} bohr = {radius * bohr_nm:.2f} nm")
print(f"binding from radial diagonalization: {-radial_level:.4e} Ry")
print(f"peak of radial density, same run: {radial_peak:.0f} bohr")
print(f"(1/a*) / (2 pi/lattice constant): {wave_ratio:.4f}")
print(f"probability in one primitive cell: {cell_probability:.2e}")
print(f"1D crystal test, band mass: {mass_1d:.3f} electron masses")
print(f"1D crystal test, binding, full crystal: {full_binding:.5f} Ry")
print(f"1D crystal test, binding, envelope: {envelope_binding:.5f} Ry")
print(f"1D crystal test, binding, free mass: {free_binding:.5f} Ry")
for s, w in zip(sides, widths):
    print(f"L = {s:.0f} a*: width {w:.4f} Ry*, "
          f"estimate {width_estimate(s):.4f} Ry*")
print(f"L = 4 a*, level at Gamma (cube): {gamma_level:.3f} Ry*")
print(f"L = 4 a*, level at R (cube): {corner_level:.3f} Ry*")
for name, level in zip(["Gamma", "X", "M", "R"], grid_levels):
    print(f"L = 4 a*, level at {name} (periodic grid): {level:.3f} Ry*")
for target, estimated, numerical in results:
    print(f"width {target:.1f} Ry*, side from estimate: {estimated:.2f} a*")
    print(f"  atoms from estimate: {atom_count(estimated) / 1e6:.1f} million")
    print(f"  side from numerical width: {numerical:.2f} a* = "
          f"{numerical * radius * bohr_nm:.0f} nm")
    print(f"  atoms from numerical width: "
          f"{atom_count(numerical) / 1e6:.1f} million")
print(f"atoms in a cube of side a*: {atom_count(1.0):.0f}")
print(f"side of a 1000-atom supercell: {small_side:.3f} a*")
print("finished without a failed check")
```

Running it gives:

```
band mass (input): 0.067 electron masses
static dielectric constant (input): 12.9
cubic lattice constant (input): 10.68 bohr
donor binding Ry*: 4.0262e-04 Ry = 5.48 meV
donor Bohr radius a*: 192.5 bohr = 10.19 nm
binding from radial diagonalization: 4.0262e-04 Ry
peak of radial density, same run: 193 bohr
(1/a*) / (2 pi/lattice constant): 0.0088
probability in one primitive cell: 1.36e-05
1D crystal test, band mass: 2.337 electron masses
1D crystal test, binding, full crystal: 0.04153 Ry
1D crystal test, binding, envelope: 0.04152 Ry
1D crystal test, binding, free mass: 0.03812 Ry
L = 4 a*: width 0.8574 Ry*, estimate 0.8792 Ry*
L = 6 a*: width 0.1758 Ry*, estimate 0.1785 Ry*
L = 8 a*: width 0.0324 Ry*, estimate 0.0322 Ry*
L = 10 a*: width 0.0055 Ry*, estimate 0.0054 Ry*
L = 4 a*, level at Gamma (cube): -1.397 Ry*
L = 4 a*, level at R (cube): -0.540 Ry*
L = 4 a*, level at Gamma (periodic grid): -1.393 Ry*
L = 4 a*, level at X (periodic grid): -1.045 Ry*
L = 4 a*, level at M (periodic grid): -0.760 Ry*
L = 4 a*, level at R (periodic grid): -0.527 Ry*
width 1.0 Ry*, side from estimate: 3.83 a*
  atoms from estimate: 2.6 million
  side from numerical width: 3.81 a* = 39 nm
  atoms from numerical width: 2.6 million
width 0.1 Ry*, side from estimate: 6.69 a*
  atoms from estimate: 14.0 million
  side from numerical width: 6.68 a* = 68 nm
  atoms from numerical width: 14.0 million
atoms in a cube of side a*: 46873
side of a 1000-atom supercell: 0.277 a*
finished without a failed check
```
